# The binary-encounter-Bethe ionisation cross section: derivation, assumptions and helium: a program that tests the result

```python
# Kim-Rudd binary-encounter-Bethe (BEB) ionisation cross section of one orbital, atomic units:
#   sigma = S/(t+u+1) { Q/2 ln t (1-1/t^2) + (2-Q) [1 - 1/t - ln t/(t+1)] },  S = pi N/B^2,
# t=T/B, u=U/B, w=W/B; T incident energy, W energy of the slower electron, B binding energy,
# U orbital kinetic energy, N occupation, Q = 2 B Mi2/(N R), R = 1/2; Q = 1 is BEB.
# Ni = int df and Mi2 = int (R/E) df over the continuum dipole oscillator strength df/dE.
# Tested: Mott formula, binary-encounter formula, Bethe ln T coefficients of cross section and
# stopping (exact hydrogen Born theory), closed form and limits, Hartree-Fock data of helium.
import numpy as np
from numpy.polynomial.legendre import leggauss, legval
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import loggamma, roots_jacobi, eval_legendre
from pyscf import gto, scf, fci

HA = sc.physical_constants['Hartree energy in eV'][0]
A0 = sc.physical_constants['Bohr radius'][0] * 1e10
pi = np.pi


def gl(a, b, n):
    x, w = leggauss(n)
    a = np.asarray(a, float)[..., None]
    b = np.asarray(b, float)[..., None]
    return a + (b - a) * (x + 1) / 2, (b - a) * w / 2


# ---------- Mott formula against Coulomb partial waves and explicit kinematics ----------
def mott(T, W, phase=True):
    c = np.cos(np.log(W / (T - W)) / np.sqrt(2 * T)) if phase else 1.0
    return pi / T * (1 / W**2 + 1 / (T - W)**2 - c / (W * (T - W)))


T0 = 100 / HA
v = np.sqrt(2 * T0)
ell = np.arange(604)
coef = (2 * ell + 1) * np.exp(2j * loggamma(ell + 1 + 1j / v).imag) / (2j * v / 2)
for _ in range(3):  # Legendre coefficients of (1-x) times the series, to make it converge
    l = np.arange(len(coef) - 1)
    lower = np.concatenate(([0], coef[:-2]))
    coef = coef[:-1] - (l + 1) / (2 * l + 3) * coef[1:] - l / (2 * l - 1) * lower
amp = lambda th: legval(np.cos(th), coef) / (1 - np.cos(th))**3
swap = np.eye(4)[[0, 2, 1, 3]]
p_sing, p_trip = np.trace(np.eye(4) - swap) / 8, np.trace(np.eye(4) + swap) / 8
def lab_W(th):
    vel = np.array([0, 0, v / 2]) - v / 2 * np.array([np.sin(th), 0, np.cos(th)])
    return vel @ vel / 2
for th in np.radians([50.0, 60.0, 75.0, 90.0]):
    dOm = p_sing * abs(amp(th) + amp(pi - th))**2 + p_trip * abs(amp(th) - amp(pi - th))**2
    dW = (lab_W(th + 1e-5) - lab_W(th - 1e-5)) / 2e-5
    assert abs(dOm * 2 * pi * np.sin(th) / dW / mott(T0, lab_W(th)) - 1) < 1e-7
W0 = 25 / HA
print(f"Mott T=100 eV: eta = {1/v:.4f}, cosine at W=25 eV = {np.cos(np.log(1/3)/v):.4f}")
print(f"Mott T=100 eV, W=25 eV: (cos->1)/exact = {mott(T0, W0, False)/mott(T0, W0):.4f}")

# ---------- binary encounter against centre-of-mass Rutherford quadrature ----------
def encounter_ratio(T1, U, Ea, Eb):
    bump = lambda E: np.where((E > Ea) & (E < Eb), ((E - Ea) * (Eb - E))**6, 0.0)
    v1, v2 = np.sqrt(2 * T1), np.sqrt(2 * U)
    mu, wmu = gl(-1, 1, 60)
    ly, wy = gl(np.log(0.07), 0, 200)
    y = np.exp(ly)[None, :, None]
    phi = (np.arange(120) + 0.5) * pi / 120
    g = np.sqrt(v1**2 + v2**2 - 2 * v1 * v2 * mu)[:, None, None]
    V = 0.5 * np.sqrt(v1**2 + v2**2 + 2 * v1 * v2 * mu)[:, None, None]
    ca = (T1 - U) / (V * g)
    sa = np.sqrt(np.clip(1 - ca**2, 0, None))
    E = V * g / 2 * (2 * y**2 * ca - sa * 2 * y * np.sqrt(1 - y**2) * np.cos(phi))
    wt = (wmu / 2)[:, None, None] * wy[None, :, None] * 4 / (y**2 * g**3 * v1) * 2 * pi / 120
    Eg, wE = gl(Ea, Eb, 60)
    return np.sum(wt * bump(E)) / np.sum(wE * bump(Eg) * pi / T1 * (Eg**-2 + 4 * U / (3 * Eg**3)))
r_in, r_out = encounter_ratio(5, 1.5, 0.5, 3.0), encounter_ratio(5, 1.5, 3.6, 4.8)
assert abs(r_in - 1) < 1e-4 and r_out < 0.9
print(f"binary encounter, U/T1=0.3: quadrature/formula, E/T1 in 0.10-0.60 = {r_in:.5f}")
print(f"binary encounter, U/T1=0.3: quadrature/formula, E/T1 in 0.72-0.96 = {r_out:.3f}")

# ---------- hydrogen generalized oscillator strength, eps = E/R = 1 + k^2 ----------
def gos_cont(q, k):
    eps = 1 + k * k
    num = 128 * eps * (q * q + eps / 3) * np.exp(-2 / k * np.arctan2(2 * k, q * q - k * k + 1))
    return num / (((q + k)**2 + 1)**3 * ((q - k)**2 + 1)**3 * (-np.expm1(-2 * pi / k)))
def gos_disc(q, n):
    s = (n * q)**2
    return np.exp(8 * np.log(2) + 5 * np.log(n) + np.log(n * n - 1) + np.log((n * n - 1) / 3 + s)
                  + (n - 3) * np.log((n - 1)**2 + s) - (n + 3) * np.log((n + 1)**2 + s))
def cont_moment(q, p):
    fun = lambda y: gos_cont(q, np.sqrt(np.expm1(y))) * np.exp((1 + p) * y)
    return quad(fun, 0, 25, points=[0.5, np.log(2 + q * q)], limit=300, epsabs=1e-11)[0]
n = np.arange(2.0, 4001.0)
for q in (0.0, 0.7, 2.5):
    closure = 1.0 if q == 0 else (1 - (1 + q * q / 4)**-4) / q**2
    assert abs(gos_disc(q, n).sum() + cont_moment(q, 0) - 1) < 1e-6
    assert abs((gos_disc(q, n) / (1 - n**-2)).sum() + cont_moment(q, -1) - closure) < 1e-6
Ni_H, M2_H = cont_moment(0.0, 0), cont_moment(0.0, -1)
Q_H = 2 * M2_H

def q_integral(T, k):  # int gos d ln q^2 between the exact kinematic limits
    eps = 1 + k * k
    qmax = np.sqrt(2 * T) + np.sqrt(2 * T - eps)
    qs, kk = 0.5 * np.sqrt(eps), k[:, None]
    x, w = gl(np.log(eps / qmax), np.log(qs), 80)
    low = np.sum(2 * w * gos_cont(np.exp(x), kk), axis=1)
    x, w = gl(np.arcsinh(qs - k), np.arcsinh(qmax - k), 200)
    q = kk + np.sinh(x)
    return low + np.sum(2 * w * np.cosh(x) / q * gos_cont(q, kk), axis=1)
def born_H(T):  # sigma T/(2 pi), ionisation and discrete stopping times T/pi
    y, w = gl(0, np.log(T + 0.5), 160)
    I = q_integral(T, np.sqrt(np.expm1(y)))
    m = np.arange(2.0, 201.0)
    qmax = np.sqrt(2 * T) + np.sqrt(2 * T - 1 + m**-2)
    x, wx = gl(np.log((1 - m**-2) / qmax), np.log(qmax), 200)
    disc = np.sum(2 * wx * gos_disc(np.exp(x), m[:, None]))
    return np.array([np.sum(w * I), np.sum(w * np.exp(y) * I), disc])
b_lo, b_hi = born_H(1e4), born_H(1e5)
fano, stop_ion, stop_disc = (b_hi - b_lo) / np.log(10)
assert abs(fano - M2_H) < 1e-3
assert abs(stop_ion - (1 + Ni_H)) < 1e-3 and abs(stop_ion + stop_disc - 2) < 1e-3
tail = (800 * q_integral(1e6, np.array([np.sqrt(799.0)]))[0] - 1) * 400
assert abs(tail - 4 * 0.5 / 3) < 0.02  # next corrections are of order 1/E
print(f"H: Ni = {Ni_H:.4f}, Mi2 = {M2_H:.4f}, Q = {Q_H:.4f}, QN/Ni = {Q_H/Ni_H:.4f}")
print(f"H Born Fano slope = {fano:.4f}, constant = {b_hi[0]-M2_H*np.log(2e5):.4f}")
print(f"H Born stopping slopes: ionisation {stop_ion:.4f}, discrete {stop_disc:.4f}")
print(f"H Born [E^2 T/pi dsig/dE - 1] E/U at E=800 B: {tail/0.5:.4f}")

# ---------- joined differential cross section, in units of S ----------
def sdcs(w, t, u, a, g):
    e1, e2 = w + 1, t - w
    return (a * (e1**-2 + e2**-2 - 1 / (e1 * e2)) + np.log(t) * (g(e1) + g(e2))) / (t + u + 1)
def reduced(t, u, Q):
    return (Q / 2 * np.log(t) * (1 - t**-2) + (2 - Q) * (1 - 1 / t - np.log(t) / (t + 1))) / (t + u + 1)
def moment(t, u, a, g, p):
    y, w = gl(0, np.log((t + 1) / 2), 200)
    return np.sum(w * np.exp((1 + p) * y) * sdcs(np.expm1(y), t, u, a, g))
g_H = lambda e: gos_cont(0.0, np.sqrt(np.maximum(e - 1, 1e-14))) / e
slope = lambda a, g, p, u: (1e6 * moment(1e6, u, a, g, p) - 1e5 * moment(1e5, u, a, g, p)) / np.log(10)
s_one, s_kr = slope(1.0, g_H, 1, 1.0), slope(2 - Ni_H, g_H, 1, 1.0)
assert abs(s_one - stop_ion) < 1e-3 and abs(s_kr - stop_ion - stop_disc) < 1e-3
assert abs(slope(1.0, g_H, 0, 1.0) - fano) < 1e-3
print(f"H ansatz stopping slope: a=1 gives {s_one:.4f}, a=2-Ni gives {s_kr:.4f}")
for Q in (1.0, 0.6):
    gm = lambda e, Q=Q: Q / e**3
    for u in (0.5, 3.0):
        for t in (1.2, 4.0, 50.0):
            assert abs(moment(t, u, 2 - Q, gm, 0) / reduced(t, u, Q) - 1) < 1e-10
        assert abs(moment(1 + 1e-5, u, 2 - Q, gm, 0) / 1e-5 * 2 * (u + 2) / (2 - Q) - 1) < 1e-4
        assert abs(1e7 * moment(1e7, u, 2 - Q, gm, 0) - (Q / 2 * np.log(1e7) + 2 - Q)) < 1e-4
        assert abs(slope(2 - Q, gm, 1, u) - 2) < 1e-3
for m in (2.0, 3.0):
    ratio = 2 * quad(lambda e: e**(-m - 1), 1, np.inf)[0] / quad(lambda e: e**-m, 1, np.inf)[0]
    assert abs(ratio - 2 * (m - 1) / m) < 1e-8
def sigma(T_eV, B, U, N, Q=1.0):  # angstrom^2; B and U in hartree
    return pi * N / B**2 * A0**2 * reduced(T_eV / HA / B, U / B, Q)
sH_born = born_H(1000 / HA)[0] * 2 * pi / (1000 / HA) * A0**2
sH_beb, sH_q = sigma(1000, 0.5, 0.5, 1), sigma(1000, 0.5, 0.5, 1, Q_H)
assert abs(sH_q - sH_born) < abs(sH_beb - sH_born)
print(f"H 1000 eV sigma (A^2): Born {sH_born:.4f}, Q=1 {sH_beb:.4f}, Q exact {sH_q:.4f}")

# ---------- radial Gauss-Lobatto grid: hydrogen check, helium HF and TDHF ----------
Ng, Lm, Rb = 240, 10.0, 120.0
al = 2 * Lm / Rb
x = np.concatenate(([-1.0], roots_jacobi(Ng - 1, 1, 1)[0], [1.0]))
PN = eval_legendre(Ng, x)
wl = 2 / (Ng * (Ng + 1) * PN**2)
D = PN[:, None] / PN[None, :] / (x[:, None] - x[None, :] + np.eye(Ng + 1))
np.fill_diagonal(D, 0)
np.fill_diagonal(D, -D.sum(axis=1))
rp = Lm * (2 + al) / (1 - x + al)**2
stiff = (D.T @ ((wl / rp)[:, None] * D))[1:-1, 1:-1]
r = (Lm * (1 + x) / (1 - x + al))[1:-1]
Wt = (wl * rp)[1:-1]
raw = [stiff + np.diag(l * (l + 1) * Wt / r**2) for l in (0, 1)]
kin = [0.5 * a / np.sqrt(np.outer(Wt, Wt)) for a in raw]
green = [(2 * l + 1) * np.linalg.inv(raw[l]) / np.outer(r, r) + np.outer(r, r)**l / Rb**(2 * l + 1)
         for l in (0, 1)]
def above(E, f, thr):  # strength above threshold, cumulative sum interpolated at threshold
    return f.sum() - np.interp(thr, E, np.cumsum(f) - f / 2)
es, cs = np.linalg.eigh(kin[0] - np.diag(1 / r))
ep, cp = np.linalg.eigh(kin[1] - np.diag(1 / r))
om = ep - es[0]
fH = 2 * om * (cp.T @ (cs[:, 0] * r))**2 / 3
assert abs(es[0] + 0.5) < 1e-6
assert abs(above(om, fH, 0.5) - Ni_H) < 1e-3 and abs(above(om, fH / (2 * om), 0.5) - M2_H) < 1e-3

e_ion, cs = np.linalg.eigh(kin[0] - np.diag(2 / r))
c = cs[:, 0]
VH = 0.5 * green[0] @ c**2
for _ in range(60):
    es, cs = np.linalg.eigh(kin[0] + np.diag(VH - 2 / r))
    c = cs[:, 0]
    VH = 0.3 * VH + 0.7 * green[0] @ c**2
B, U, N = -es[0], c @ kin[0] @ c, 2
E_hf = 2 * es[0] - c**2 @ VH
assert abs(2 * U + E_hf) < 1e-6 and abs(e_ion[0] + 2) < 1e-6
lam, vec = np.linalg.eigh(kin[1] + np.diag(VH - 2 / r + B))  # A - B of singlet TDHF
keep = lam < 2000  # avoids rounding error in the squared eigenproblem
lam, vec = lam[keep], vec[:, keep]
Kx = vec.T @ (np.outer(c, c) * green[1] / 3) @ vec
sq = np.sqrt(lam)
om2, Z = np.linalg.eigh(sq[:, None] * (np.diag(lam) + 2 * Kx) * sq[None, :])
om = np.sqrt(om2)
fHe = 4 * (Z.T @ (sq * (vec.T @ (c * r)))) ** 2 / 3
assert abs(fHe.sum() - 2) < 1e-5
alpha = np.sum(fHe / om2)
Ni, M2 = above(om, fHe, B), above(om, fHe / (2 * om), B)
Q_He = 4 * B * M2 / N

basis = [[0, [0.05 * 2.2**i, 1.0]] for i in range(20)] + [[1, [0.03 * 2.2**i, 1.0]] for i in range(12)]
mol = gto.M(atom='He 0 0 0', basis={'He': basis}, verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-10; mf.kernel()
orb = mf.mo_coeff[:, 0]
U_g = orb @ mol.intor('int1e_kin') @ orb
assert abs(mf.e_tot - E_hf) < 1e-5 and abs(mf.mo_energy[0] + B) < 1e-5 and abs(U_g - U) < 1e-4
field, zmat, hcore = 0.002, mol.intor('int1e_r')[2], mf.get_hcore()
mp = scf.RHF(mol); mp.chkfile = None; mp.conv_tol = 1e-10
mp.get_hcore = lambda *args: hcore + field * zmat
mp.kernel(mf.make_rdm1())
alpha_ff = -np.sum(mp.make_rdm1() * zmat) / field
assert abs(alpha_ff / alpha - 1) < 2e-3
mq = gto.M(atom='He 0 0 0', basis='cc-pvqz', verbose=0)
fq = scf.RHF(mq); fq.chkfile = None; fq.kernel()
solver = fci.FCI(fq)
E_ci, civec = solver.kernel()
dm = solver.make_rdm1(civec, mq.nao, mq.nelec)
U_ci = np.sum(dm * (fq.mo_coeff.T @ mq.intor('int1e_kin') @ fq.mo_coeff)) / 2
assert E_ci < E_hf
B_ci, B_d = e_ion[0] - E_ci, e_ion[0] - E_hf

print(f"He HF grid: E = {E_hf*HA:.4f} eV, B = {B*HA:.4f} eV, U = {U*HA:.4f} eV")
print(f"He HF Gaussians: E = {mf.e_tot*HA:.4f} eV, B = {-mf.mo_energy[0]*HA:.4f} eV, U = {U_g*HA:.4f} eV")
print(f"He+ E = {e_ion[0]*HA:.4f} eV, Delta-SCF B = {B_d*HA:.4f} eV")
print(f"He FCI/cc-pVQZ: E = {E_ci*HA:.3f} eV, B = {B_ci*HA:.3f} eV, U = {U_ci*HA:.3f} eV")
print(f"He TDHF: sum f = {fHe.sum():.5f}, first line {om[0]*HA:.3f} eV with f = {fHe[0]:.4f}")
print(f"He polarizability (A^3): TDHF {alpha*A0**3:.4f}, finite field {alpha_ff*A0**3:.4f}")
print(f"He TDHF: Ni = {Ni:.3f}, Ni/N = {Ni/N:.3f}, Mi2 = {M2:.3f}, Q = {Q_He:.3f}")
print(f"He QN/Ni = {Q_He*N/Ni:.3f}, Mi2 implied by Q=1: {N/(4*B):.3f}")
print(f"effective exponent m: H {2/(2-Q_H/Ni_H):.2f}, He {2/(2-Q_He*N/Ni):.2f}")
S, t, u = pi * N / B**2 * A0**2, 100 / HA / B, U / B
print(f"R = {HA/2:.4f} eV, 4 pi a0^2 = {4*pi*A0**2:.4f} A^2, S = {S:.4f} A^2, u = {u:.4f}")
print(f"T=100 eV: t = {t:.4f}, ln t = {np.log(t):.4f}, t+u+1 = {t+u+1:.4f}")
print(f"T=100 eV: dipole term = {np.log(t)/2*(1-t**-2):.4f}, 1-1/t = {1-1/t:.4f}")
print(f"T=100 eV: ln t/(t+1) = {np.log(t)/(t+1):.4f}, brace = {reduced(t,u,1)*(t+u+1):.4f}")
g1 = lambda e: e**-3.0
s100 = S * quad(lambda w: sdcs(w, t, u, 1.0, g1), 0, (t - 1) / 2)[0]
assert abs(s100 / sigma(100, B, U, N) - 1) < 1e-8
print(f"T=100 eV: sigma BEB = {s100:.4f} A^2 = {s100/A0**2:.4f} a0^2")
for W in (0.0, 10.0, 25.0, (t - 1) / 2 * B * HA):
    print(f"T=100 eV, W = {W:5.2f} eV: dsigma/dW = {S*sdcs(W/HA/B,t,u,1.0,g1)/(B*HA):.5f} A^2/eV")
print(f"threshold slope = {S/(2*(u+2))/(B*HA):.5f} A^2/eV")
print("T (eV), sigma (A^2): HF Q=1 | HF, TDHF Q | Delta-SCF B | FCI B,U")
for T in (30, 50, 100, 200, 500, 1000):
    print(f"{T:5d}  {sigma(T,B,U,N):.4f} | {sigma(T,B,U,N,Q_He):.4f} | "
          f"{sigma(T,B_d,U,N):.4f} | {sigma(T,B_ci,U_ci,N):.4f}")
peaks = {}
for name, pb, pu, pq in (("HF Q=1", B, U, 1.0), ("HF TDHF Q", B, U, Q_He), ("Delta-SCF B", B_d, U, 1.0),
                         ("FCI B,U", B_ci, U_ci, 1.0), ("HF, denominator t", B, -B, 1.0)):
    res = minimize_scalar(lambda T: -sigma(T, pb, pu, N, pq), bounds=(30, 400), method='bounded')
    scan = sigma(np.arange(30, 400, 0.05), pb, pu, N, pq)
    assert abs(scan.max() + res.fun) < 1e-6
    peaks[name] = (res.x, -res.fun)
    print(f"maximum, {name}: {-res.fun:.4f} A^2 at {res.x:.1f} eV")
assert peaks["HF, denominator t"][1] > peaks["HF Q=1"][1] and peaks["HF, denominator t"][0] < peaks["HF Q=1"][0]
assert peaks["Delta-SCF B"][1] > peaks["HF Q=1"][1]
print(f"maximum, HF Q=1: {peaks['HF Q=1'][1]/A0**2:.4f} a0^2 at t = {peaks['HF Q=1'][0]/HA/B:.3f}")
print("OK")
```

Output:

```
Mott T=100 eV: eta = 0.3689, cosine at W=25 eV = 0.9190
Mott T=100 eV, W=25 eV: (cos->1)/exact = 0.9665
binary encounter, U/T1=0.3: quadrature/formula, E/T1 in 0.10-0.60 = 1.00000
binary encounter, U/T1=0.3: quadrature/formula, E/T1 in 0.72-0.96 = 0.627
H: Ni = 0.4350, Mi2 = 0.2834, Q = 0.5668, QN/Ni = 1.3031
H Born Fano slope = 0.2835, constant = 1.2565
H Born stopping slopes: ionisation 1.4351, discrete 0.5650
H Born [E^2 T/pi dsig/dE - 1] E/U at E=800 B: 1.3415
H ansatz stopping slope: a=1 gives 1.4351, a=2-Ni gives 2.0002
H 1000 eV sigma (A^2): Born 0.1167, Q=1 0.1434, Q exact 0.1188
He HF grid: E = -77.8703 eV, B = 24.9788 eV, U = 38.9351 eV
He HF Gaussians: E = -77.8703 eV, B = 24.9788 eV, U = 38.9351 eV
He+ E = -54.4228 eV, Delta-SCF B = 23.4475 eV
He FCI/cc-pVQZ: E = -78.979 eV, B = 24.556 eV, U = 39.486 eV
He TDHF: sum f = 2.00000, first line 21.687 eV with f = 0.2519
He polarizability (A^3): TDHF 0.1959, finite field 0.1959
He TDHF: Ni = 1.604, Ni/N = 0.802, Mi2 = 0.499, Q = 0.917
He QN/Ni = 1.143, Mi2 implied by Q=1: 0.545
effective exponent m: H 2.87, He 2.33
R = 13.6057 eV, 4 pi a0^2 = 3.5189 A^2, S = 2.0880 A^2, u = 1.5587
T=100 eV: t = 4.0034, ln t = 1.3871, t+u+1 = 6.5621
T=100 eV: dipole term = 0.6503, 1-1/t = 0.7502
T=100 eV: ln t/(t+1) = 0.2772, brace = 1.1233
T=100 eV: sigma BEB = 0.3574 A^2 = 1.2764 a0^2
T=100 eV, W =  0.00 eV: dsigma/dW = 0.02830 A^2/eV
T=100 eV, W = 10.00 eV: dsigma/dW = 0.01177 A^2/eV
T=100 eV, W = 25.00 eV: dsigma/dW = 0.00533 A^2/eV
T=100 eV, W = 37.51 eV: dsigma/dW = 0.00429 A^2/eV
threshold slope = 0.01174 A^2/eV
T (eV), sigma (A^2): HF Q=1 | HF, TDHF Q | Delta-SCF B | FCI B,U
   30  0.0623 | 0.0649 | 0.0952 | 0.0702
   50  0.2425 | 0.2428 | 0.2891 | 0.2533
  100  0.3574 | 0.3527 | 0.4022 | 0.3679
  200  0.3297 | 0.3234 | 0.3631 | 0.3377
  500  0.2129 | 0.2076 | 0.2314 | 0.2176
 1000  0.1338 | 0.1299 | 0.1447 | 0.1366
maximum, HF Q=1: 0.3609 A^2 at 116.9 eV
maximum, HF TDHF Q: 0.3556 A^2 at 115.4 eV
maximum, Delta-SCF B: 0.4039 A^2 at 111.1 eV
maximum, FCI B,U: 0.3709 A^2 at 115.6 eV
maximum, HF, denominator t: 0.6129 A^2 at 73.0 eV
maximum, HF Q=1: 1.2887 a0^2 at t = 4.682
OK
```
